# Compatibility factor and thermoelectric potential of a segmented leg

## 1. Premises and signs

I want the efficiency of a leg in which one current crosses several materials, and a test for whether a further segment pays. My premises are these.

- The leg is one-dimensional, in steady state, uniform in cross section and thermally insulated at its sides.
- Each segment obeys linear transport with a Seebeck coefficient $S(T)$, a resistivity $\rho(T)>0$ and a thermal conductivity at zero current $\kappa(T)>0$.
- Temperature and electrochemical potential are continuous at each junction, so contacts have no electrical or thermal resistance.

I let $x$ run from the hot end to the cold end and write $g=-dT/dx>0$. I treat a p-type leg, $S>0$, with current density $J>0$ towards the cold end. For an n-type leg $S$, $J$ and the quantities $u$, $s$ and $\Phi$ defined below all change sign, and the efficiencies stay the same.

With $V$ the electrochemical potential per unit charge and $E=-dV/dx$, the transport equations are

$$E=\rho J-Sg,\qquad q=STJ+\kappa g .$$

Here $q$ is the heat flux. Charge conservation makes $J$ independent of $x$. Energy conservation makes $q+VJ$ independent of $x$, hence

$$\frac{dq}{dx}=JE=-p,\qquad p=J(Sg-\rho J),$$

where $p$ is the electrical power delivered per unit volume.

## 2. The local reduced efficiency

I define the relative current density

$$u=\frac{J}{\kappa g},$$

which has the unit of an inverse voltage. A slice of thickness $dx$ takes in the heat flux $q$ and delivers $p\,dx$ per unit area. Its efficiency is $p\,dx/q$. The temperature drop across it is $g\,dx$, so its Carnot efficiency is $g\,dx/T$ to first order. The ratio of the two is the reduced efficiency

$$\eta_r=\frac{p}{q}\,\frac{T}{g}=\frac{J(Sg-\rho J)\,T}{g\,(STJ+\kappa g)} .$$

I insert $J=u\kappa g$. The numerator becomes $u\kappa g^2(S-u\rho\kappa)T$ and the denominator becomes $\kappa g^2(1+uST)$. Therefore

$$\boxed{\eta_r=\frac{u(S-u\rho\kappa)}{uS+1/T}}$$

The gradient has dropped out. At a given temperature the material enters through $S$ and the product $\rho\kappa$.

## 3. The compatibility factor

At fixed $T$ I differentiate with respect to $u$:

$$\frac{\partial\eta_r}{\partial u}=T\,\frac{(S-2u\rho\kappa)(1+uST)-(uS-u^2\rho\kappa)ST}{(1+uST)^2}
=T\,\frac{S-2u\rho\kappa-\rho\kappa ST\,u^2}{(1+uST)^2}.$$

The last numerator falls steadily with $u>0$ and starts at $S>0$. It has one positive zero, where $\eta_r$ has its maximum. With $z=S^2/(\rho\kappa)$ the zero obeys

$$ST\,u^2+2u-\frac{z}{S}=0,$$

and its positive root is the compatibility factor

$$\boxed{s=\frac{\sqrt{1+zT}-1}{ST}}$$

I abbreviate $w=\sqrt{1+zT}>1$. Two identities will be useful:

$$ST=\frac{w-1}{s},\qquad \frac{z}{S}=\frac{w^2-1}{ST}=(w+1)\,s .$$

To see the cost of a wrong current I set $u=ys$. Then $uST=y(w-1)$ and $u^2\rho\kappa T=y^2(w-1)/(w+1)$, so

$$\eta_r=\frac{w-1}{w+1}\;\frac{y\,(w+1-y)}{1+y(w-1)} .$$

At $y=1$ the second fraction is 1, and the greatest reduced efficiency is $(w-1)/(w+1)$. At $y=w+1$, that is at $u=z/S$, the output vanishes. Beyond that point the slice consumes electrical power.

## 4. The thermoelectric potential

The heat flux can be written with $J$ as a factor, since $\kappa g=J/u$:

$$q=J\,\Phi,\qquad \boxed{\Phi=ST+\frac1u}$$

The power per unit area of the whole leg is the heat flux entering minus the heat flux leaving, $J(\Phi_h-\Phi_c)$. Division by the heat flux entering, $J\Phi_h$, gives

$$\boxed{\eta=1-\frac{\Phi_c}{\Phi_h}}$$

The continuity of $V$ and of $q+VJ$ at a junction makes $q$ continuous. Since $J$ is the same on both sides, $\Phi$ is continuous too. The formula thus holds across any number of segments. In general $u$ jumps at a junction between A and B at temperature $T_i$:

$$\frac1{u_B}=\frac1{u_A}+(S_A-S_B)\,T_i .$$

Next I need $\Phi$ inside a segment. From $dq/dx=-p$ and $dT=-g\,dx$,

$$\frac{d\Phi}{dT}=\frac{p}{Jg}=S-\rho\kappa u .$$

Division by $\Phi=(1+uST)/u$ gives

$$\frac{d\ln\Phi}{dT}=\frac{u(S-\rho\kappa u)}{1+uST}=\frac{\eta_r}{T}
\quad\Rightarrow\quad
1-\eta=\exp\!\left(-\int_{T_c}^{T_h}\frac{\eta_r}{T}\,dT\right).$$

The integral is a sum over segments, so the factors $1-\eta_j$ of the segments multiply.

The function $u(T)$ cannot be chosen freely. Inserting $\Phi=ST+1/u$ into $d\Phi/dT=S-\rho\kappa u$ leaves

$$\frac{du}{dT}=u^2\left(T\frac{dS}{dT}+\rho\kappa\,u\right).$$

One value, say $u_h$ at the hot end, fixes $u$ along the entire leg. The lengths follow from $J\,dx=-\kappa u\,dT$: a segment needs $JL=\int\kappa u\,dT$, taken from its cold to its hot temperature. Holding a junction at a prescribed temperature therefore fixes the ratio of segment lengths.

## 5. When does a further segment pay?

Let the host A run at its own best current at the junction, $u_A=s_A$. I add a thin segment of B there and leave the state of A unchanged, so that B extends the temperature span. Because the factors $1-\eta_j$ multiply, the total efficiency rises precisely when B delivers power.

At the junction, with all quantities taken at $T_i$,

$$\Phi=S_AT_i+\frac1{s_A}=\frac{w_A}{s_A},\qquad
\frac1{u_B}=\frac{w_A}{s_A}-\frac{w_B-1}{s_B}.$$

B delivers power if $0<u_B<(w_B+1)s_B$, or equivalently

$$\frac{w_A}{s_A}-\frac{w_B-1}{s_B}>\frac1{(w_B+1)s_B}.$$

I collect the terms in $1/s_B$, using $(w_B-1)(w_B+1)+1=w_B^2$, and obtain

$$\boxed{\frac{s_A}{s_B}<\frac{w_A\,(1+w_B)}{w_B^2}}$$

For equal $zT$ the bound is $1+1/w$, which lies between 1 and 2. In this case I can also find how much of B's best reduced efficiency survives. With $r=s_A/s_B$ the junction gives $1/y=1+w(1/r-1)$, and the formula of Section 3 becomes

$$\frac{\eta_{r,B}}{\eta_{r,B}^{\max}}=\frac{r\,(w+1-wr)}{w-(w-1)r}.$$

This expression applies where $u_B>0$, that is for $r<w/(w-1)$. The zero at $r=1+1/w$ lies inside that range.

A mismatch by a factor of two is therefore lopsided:

- For $r=1/2$, where B prefers twice the host's $u$, the surviving fraction is $(w+2)/(2w+2)$. It lies between one half and three quarters.
- For $r=2$, where B prefers half the host's $u$, the bound is violated for every $zT>0$, and B delivers no power.

If the added segment is thick, the current can be retuned for the leg as a whole. That calls for a maximisation over $u_h$, which I now prepare.

## 6. Constant coefficients

Within a segment of constant $S$ and $\rho\kappa$ the equation for $u$ reads $du/dT=\rho\kappa u^3$. Thus $d(u^{-2})/dT=-2\rho\kappa$, and

$$\frac1{u(T)^2}=\frac1{u_h^2}+2\rho\kappa\,(T_h-T).$$

**One segment.** I write $a=1/u_h$, $c=1/u_c$, $\Delta T=T_h-T_c$ and $T_m=(T_h+T_c)/2$. Then

$$\eta=1-\frac{ST_c+c}{ST_h+a},\qquad c^2-a^2=2\rho\kappa\,\Delta T .$$

Since $dc/da=a/c$, the sign of $d\eta/da$ is that of

$$ST_c\,c-ST_h\,a+2\rho\kappa\,\Delta T .$$

This is positive at $a=0$. It falls with $a$, because $a/c<1$ and $T_c<T_h$, and it becomes negative for large $a$. Its one zero marks the maximum.

With $m=(a+c)/2$ and $\delta=c-a=\rho\kappa\Delta T/m$, the zero condition is $S(m\,\Delta T-\delta\,T_m)=2\rho\kappa\,\Delta T$, or

$$m^2-\frac{2\rho\kappa}{S}\,m-\rho\kappa\,T_m=0
\quad\Rightarrow\quad
m=\frac{\rho\kappa}{S}(1+W)=\frac{ST_m}{W-1},\qquad W=\sqrt{1+zT_m}.$$

The mean of $1/u$ at the two ends equals $1/s$ at the mean temperature. I insert this into $\eta=(S\Delta T-\delta)/(ST_h+m-\delta/2)$, where $\delta=S\Delta T/(1+W)$. The numerator is $S\Delta T\,W/(1+W)$. The denominator is $SW\,[T_m/(W-1)+\Delta T/(2W+2)]$. Hence

$$\eta_{\max}=\frac{(T_h-T_c)(W-1)}{W\,T_h+T_c}.$$

**Two segments.** Let A lie between $T_c$ and $T_i$, and B between $T_i$ and $T_h$. With $v=1/u_h$, the solution in B, the jump at the junction and the solution in A give in turn

$$a_A=\sqrt{v^2+2\rho_B\kappa_B(T_h-T_i)}+(S_B-S_A)T_i,$$

$$\eta(v)=1-\frac{S_AT_c+\sqrt{a_A^2+2\rho_A\kappa_A(T_i-T_c)}}{S_BT_h+v},$$

where $a_A>0$ is the value of $1/u_A$ at the junction.

## 7. A model leg of the TAGS–SnTe kind

My model has a cold segment A standing for TAGS (GeTe–AgSbTe$_2$) and a hot segment B standing for SnTe. The temperatures are $T_c=$ 400 K, $T_i=$ 700 K and $T_h=$ 850 K. All transport coefficients in the table are assumed and constant, so the results belong to the model.

To separate compatibility from $z$, I add a hypothetical hot material C. It has three times the Seebeck coefficient of B, nine times its resistivity and the same thermal conductivity. Its $z$ equals that of B, and its $s$ is one third as large.

| | A | B | C |
|---|---|---|---|
| $S$ (V/K) | 2 × 10⁻⁴ | 1.5 × 10⁻⁴ | 4.50 × 10⁻⁴ |
| $\rho$ (Ω m) | 1.2 × 10⁻⁵ | 8 × 10⁻⁶ | 7.20 × 10⁻⁵ |
| $\kappa$ (W/(m K)) | 1.5 | 2.0 | 2.0 |
| $zT$ at $T_i$ | 1.56 | 0.984 | 0.984 |
| $s$ at $T_i$ (1/V) | 4.28 | 3.89 | 1.30 |

**Junction test.** The bound on $s_A/s_{\rm hot}$ from Section 5 is 1.94, the same for B and C. For B the ratio is 1.10, and the test is passed. For C it is 3.30, and the test fails. With A held at $u=s_A$, continuity of $\Phi$ would force C to $u=$ 17.0 V$^{-1}$, beyond its zero-output value $z/S=$ 3.12 V$^{-1}$.

**Retuned legs.** Segment A alone between $T_c$ and $T_i$ reaches 10.2 %. Between $T_i$ and $T_h$, B alone and C alone both reach 3.47 %, because the one-segment formula contains the material through $z$. For the joined legs I maximise $\eta(v)$ over $v$ from 0.05 V to 3 V:

| Leg | Maximum efficiency (%) | $u_A$ at the junction (1/V) |
|---|---|---|
| A with B | 13.3 | 4.61 |
| A with C | 8.90 | 1.41 |

The leg with B needs a length ratio $L_B/L_A=$ 0.617, from $JL=\int\kappa u\,dT$.

B raises the efficiency above that of A alone. C lowers it, although the hot reservoir is hotter than for A alone and C has the same $z$ as B. The retuned current in the leg with C leaves A at less than half of its preferred $u$, and what A loses exceeds what C contributes. In this model the compatibility factor, at equal $z$, decides whether the hot segment pays.